# When Converging Two Conduction Valleys Does Not Raise the Power Factor: test program

```python
# Result under test, for isotropic parabolic valleys:
# when scattering is elastic, randomizes velocity and is
# proportional to the density of final states, an aligned second valley
# multiplies the thermoelectric power factor at fixed chemical potential by
#   G = 1/(1 + r p^1.5) + sqrt(p)/(r + p^1.5),
# p = mass ratio (second/first), r = intervalley/intravalley coupling
# (squared matrix elements). Equal valleys: G = 2/(1+r), so no gain at r = 1.
# At r = 1 in general: G = 1/(1 + p - sqrt(p)), a loss for a heavier band.
# Symbols: x = energy/kT from the lower band edge, eta = chemical potential/kT,
# g = density of states per spin and valley, PF = conductivity * Seebeck^2.
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

hbar, kB, qe, me = const.hbar, const.k, const.e, const.m_e
T = 600.0                    # K
kT = kB * T
m_light, m_heavy = 0.2, 0.8  # electron masses
deform_eV = 15.0             # deformation potential, eV
elastic = 100e9              # elastic constant, Pa
eps_rel = 20.0               # static dielectric constant
gap_eV = 0.6                 # band gap, eV
inter_phonon_eV = 0.020      # intervalley phonon energy, eV
sound = 4000.0               # sound speed, m/s
mass_anisotropy = 4.0        # longitudinal/transverse mass, heavy valley
W = 2 * np.pi * (deform_eV * qe)**2 * kT / (hbar * elastic)

dx = 0.005
x = (np.arange(16000) + 0.5) * dx

# edge in kT, nonparab in 1/eV, boost = mean inverse mass times DOS mass
Valley = namedtuple("Valley", "mass edge nonparab boost",
                    defaults=(0.0, 0.0, 1.0))


def dos(valley, y):
    E = np.maximum(y - valley.edge, 0.0) * kT
    a = valley.nonparab / qe
    gamma, slope = E * (1 + a * E), 1 + 2 * a * E
    return ((2 * valley.mass * me)**1.5 * np.sqrt(gamma) * slope
            / (4 * np.pi**2 * hbar**3))


def speed_squared(valley, y):
    E = np.maximum(y - valley.edge, 0.0) * kT
    a = valley.nonparab / qe
    return (2 * E * (1 + a * E) / (valley.mass * me * (1 + 2 * a * E)**2)
            * valley.boost)


def density(eta, valleys):
    f = expit(eta - x)
    return sum(2 * np.sum(dos(v, x) * f) * dx * kT for v in valleys)


def impurity_rate(g, k2, n_imp, qs2):
    # screened Coulomb momentum relaxation rate within one valley
    b = 4 * k2 / qs2
    angular = (np.log1p(b) - b / (1 + b)) / (8 * k2**2)
    coupling = (qe**2 / (eps_rel * const.epsilon_0))**2
    return 2 * np.pi / hbar * n_imp * coupling * g * angular


def spectral(eta, valleys, r, impurities=False, phonon=0.0):
    gs = [dos(v, x) for v in valleys]
    if impurities:
        f = expit(eta - x)
        n_imp = density(eta, valleys)
        qs2 = (qe**2 / (eps_rel * const.epsilon_0)
               * sum(2 * np.sum(g * f * (1 - f)) * dx for g in gs))
    total = np.zeros_like(x)
    for i, v in enumerate(valleys):
        rate = W * gs[i]
        for j, other in enumerate(valleys):
            if j == i:
                continue
            if phonon > 0:
                a = phonon
                N = 1 / np.expm1(a)
                up = (N + expit(eta - x - a)) * dos(other, x + a)
                down = (N + 1 - expit(eta - x + a)) * dos(other, x - a)
                rate = rate + W * r * a / 2 * (up + down)
            else:
                rate = rate + W * r * gs[j]
        if impurities:
            k2 = 2 * v.mass * me * np.maximum(x - v.edge, 1e-6) * kT / hbar**2
            rate = rate + impurity_rate(gs[i], k2, n_imp, qs2)
        top = 2 * qe**2 / 3 * gs[i] * speed_squared(v, x)
        total += np.divide(top, rate, out=np.zeros_like(x), where=gs[i] > 0)
    return total


def transport(eta, valleys, r, **options):
    f = expit(eta - x)
    weight = spectral(eta, valleys, r, **options) * f * (1 - f) * dx
    L0, L1 = np.sum(weight), np.sum(weight * (x - eta))
    S = -kB / qe * L1 / L0
    return L0, S, L0 * S**2


def best(valleys, r, low=-3.0, high=10.0, **options):
    grid = np.arange(low, high + 0.01, 0.5)
    values = [transport(t, valleys, r, **options)[2] for t in grid]
    t0 = grid[int(np.argmax(values))]
    fit = minimize_scalar(lambda t: -transport(t, valleys, r, **options)[2],
                          bounds=(t0 - 0.5, t0 + 0.5), method="bounded",
                          options={"xatol": 1e-5})
    return fit.x, -fit.fun


def pf_at_density(n, valleys, r):
    eta = brentq(lambda t: density(t, valleys) / n - 1, -10, 40)
    return transport(eta, valleys, r)[2]


def shell_conductivity(masses, r, memory=0.0, directions=8):
    # full collision matrix on one energy shell, in-scattering included;
    # intervalley kernel 1 + memory*c*c' has mean cosine memory/3
    c, w = np.polynomial.legendre.leggauss(directions)
    w = w / 2
    M = len(masses)
    g, v = np.array(masses)**1.5, np.array(masses)**-0.5
    A = np.zeros((M * directions, M * directions))
    for i in range(M):
        for j in range(M):
            kernel = np.ones((directions, directions))
            if i != j:
                kernel = r * (kernel + memory * np.outer(c, c))
            flow = kernel * g[j] * w[None, :]
            rows = slice(i * directions, (i + 1) * directions)
            cols = slice(j * directions, (j + 1) * directions)
            A[rows, cols] -= flow
            A[rows, rows] += np.diag(flow.sum(axis=1))
    drive = np.concatenate([vi * c for vi in v])
    state_weight = np.concatenate([gi * w for gi in g])
    phi = np.linalg.lstsq(A, drive, rcond=1e-12)[0]
    return np.sum(state_weight * drive * phi)


def gain_formula(p, r):
    return 1 / (1 + r * p**1.5) + np.sqrt(p) / (r + p**1.5)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


light, heavy = Valley(m_light), Valley(m_heavy)
one, twin, mixed = [light], [light, light], [light, heavy]
ratio = m_heavy / m_light

# density of states against a count of plane waves in a periodic box
k_th = np.sqrt(2 * m_light * me * kT) / hbar
radius = 40.3
box = 2 * np.pi * radius / k_th
idx = np.arange(-41, 42)
r2 = (idx[:, None, None]**2 + idx[None, :, None]**2 + idx[None, None, :]**2)
counted = np.count_nonzero(r2 < radius**2) / box**3
integrated = quad(lambda y: float(dos(light, y)) * kT, 0, 1)[0]
assert close(counted, integrated, 0.01)

# classical equipartition of the acoustic phonons that scatter
k_heavy = np.sqrt(2 * m_heavy * me * kT) / hbar
ac_energy = hbar * sound * 2 * k_heavy
half = ac_energy / (2 * kT)
equipartition_error = half / np.tanh(half) - 1
assert equipartition_error < 0.01

# gain formulas against the full angular Boltzmann equation
single_shell = shell_conductivity([1.0], 0.0)
for p in (0.25, 1.0, 4.0):
    for r in (0.0, 0.3, 1.0, 2.0):
        solved = shell_conductivity([1.0, p], r) / single_shell
        assert close(solved, gain_formula(p, r), 1e-9)
    solved = shell_conductivity([1.0, p], 1.0) / single_shell
    assert close(solved, 1 / (1 + p - np.sqrt(p)), 1e-9)
for r in (0.0, 0.4, 1.0):
    solved = shell_conductivity([1.0] * 4, r) / single_shell
    assert close(solved, 4 / (1 + 3 * r), 1e-9)
memory_gain = shell_conductivity([1.0, 1.0], 1.0, memory=1.0) / single_shell
assert close(memory_gain, 2 / (1 + (1 - 1 / 3)), 1e-9)

# break-even coupling and the most favourable added mass, for parabolic
# valleys and phonon scattering alone (impurities lower the break-even
# coupling of the heavy valley)
r_even = brentq(lambda r: shell_conductivity([1.0, ratio], r)
                / single_shell - 1, 1e-4, 1)
q = np.sqrt(ratio)
b_lin = q**3 * (q**2 - 1)
assert close(r_even, (-b_lin + np.sqrt(b_lin**2 + 4 * q**2)) / (2 * q**2),
             1e-6)
peak = minimize_scalar(lambda p: -shell_conductivity([1.0, p], 1.0),
                       bounds=(0.02, 1), method="bounded")
peak_gain = -peak.fun / single_shell
assert close(peak.x, 0.25, 1e-3) and close(peak_gain, 4 / 3, 1e-6)

# single valley: energy integrals against closed forms
for eta in (-1.0, 0.5, 3.0):
    F0 = float(np.log1p(np.exp(eta)))
    F1 = float(-mp.re(mp.polylog(2, -mp.exp(eta))))
    sig, S, _ = transport(eta, one, 0.0)
    closed = (2 * qe**2 * hbar * elastic * F0
              / (3 * np.pi * m_light * me * (deform_eV * qe)**2))
    assert close(sig, closed, 1e-4)
    assert close(S, -kB / qe * (2 * F1 / F0 - eta), 1e-4)

# optimized power factors
eta1, pf1 = best(one, 0.0)
sig1, S1, _ = transport(eta1, one, 0.0)
n1 = density(eta1, one)
twin_best = {r: best(twin, r)[1] / pf1 for r in (0.0, 0.5, 1.0, 2.0)}
for r, value in twin_best.items():
    assert close(value, 2 / (1 + r), 1e-5)
eta_m, pf_m = best(mixed, 1.0)
sig_m, S_m, _ = transport(eta_m, mixed, 1.0)
n_m = density(eta_m, mixed)
mixed_free = best(mixed, 0.0)[1] / pf1
assert close(pf_m / pf1, gain_formula(ratio, 1.0), 1e-5)
assert close(mixed_free, gain_formula(ratio, 0.0), 1e-5)
assert close(S_m, S1, 1e-3)
assert close(best(mixed, r_even)[1], pf1, 1e-5)

# fixed carrier density
fixed = {}
for factor in (1 / 3, 3.0):
    n = factor * n1
    pair = pf_at_density(n, twin, 1.0)
    assert close(pair, pf_at_density(n / 2, one, 0.0), 1e-6)
    fixed[factor] = pair / pf_at_density(n, one, 0.0)
assert fixed[1 / 3] < 1 < fixed[3.0]
fixed_heavy = (pf_at_density(n_m, mixed, 1.0)
               / pf_at_density(n_m, one, 0.0))

# offset band edges, all at equal intra- and intervalley coupling; edges are
# sharp here, while lifetime broadening would shift the heavy-valley values
# and remove most of the gain found at a deep heavy edge
offsets = (0.0, 1.0, 2.0, 4.0, 6.0)
scan_equal = [best([light, Valley(m_light, d)], 1.0)[1] / pf1
              for d in offsets]
scan_heavy = [best([light, Valley(m_heavy, d)], 1.0)[1] / pf1
              for d in offsets]
d = 2.0
above = x > d
spec = spectral(0.0, [light, Valley(m_light, d)], 1.0)[above]
base = spectral(0.0, one, 0.0)[above]
xa = x[above]
assert np.allclose(spec / base, (2 * xa - d - np.sqrt(xa * (xa - d))) / xa,
                   rtol=1e-9)
assert scan_equal[2] < 1 and close(scan_equal[0], 1, 1e-5)
assert max(scan_heavy) < 1 and scan_heavy[-1] > scan_heavy[0]
deep = [light, Valley(m_heavy, 40.0)]
eta_deep, pf_deep = best(deep, 1.0, 34.0, 46.0)
S_deep = transport(eta_deep, deep, 1.0)[1]
assert S_deep > 0 and pf_deep > pf1

# neglected effects. Optimized ratios are recomputed for:
# - impurities, in the Born approximation, which is marginal here
# - intervalley phonons, coupling normalized to its high-temperature limit
# - a nonparabolic light band with an energy-independent matrix element;
#   the Kane overlap factor would lower this ratio markedly
# - mass anisotropy, with conduction averaged over directions
# Minority carriers are sized at the optimum of the light valley alone,
# assuming a hole valley identical to it.
k2, qs2 = k_th**2, 0.7 * k_th**2
g_th = float(dos(light, 1.0))
angle = quad(lambda c: 0.5 * (1 - c) / (2 * k2 * (1 - c) / k2 + 0.7)**2,
             -1, 1)[0] / k2**2
golden = (2 * np.pi / hbar * n1 * (qe**2 / (eps_rel * const.epsilon_0))**2
          * g_th * angle)
assert close(impurity_rate(g_th, k2, n1, qs2), golden, 1e-8)
imp_ref = best(one, 0.0, impurities=True)[1]
imp_twin = best(twin, 1.0, impurities=True)[1] / imp_ref
imp_mixed = best(mixed, 1.0, impurities=True)[1] / imp_ref
a_ph = inter_phonon_eV * qe / kT
assert close(transport(0.5, mixed, 1.0, phonon=1e-3)[2],
             transport(0.5, mixed, 1.0)[2], 0.01)
ph_twin = best(twin, 1.0, phonon=a_ph)[1] / pf1
ph_mixed = best(mixed, 1.0, phonon=a_ph)[1] / pf1
kane = Valley(m_light, 0.0, 1 / gap_eV)
kane_mixed = best([kane, heavy], 1.0)[1] / best([kane], 0.0)[1]
K = mass_anisotropy
boost = (K**(-2 / 3) + 2 * K**(1 / 3)) / 3
aniso_mixed = best([light, Valley(m_heavy, 0.0, 0.0, boost)], 1.0)[1] / pf1
assert max(imp_mixed, ph_mixed, kane_mixed, aniso_mixed) < 1
eta_hole = -eta1 - gap_eV * qe / kT
sig_h, S_h, _ = transport(eta_hole, one, 0.0)
pf_bipolar = (sig1 * S1 - sig_h * S_h)**2 / (sig1 + sig_h)
bipolar_change = pf_bipolar / pf1 - 1
assert abs(bipolar_change) < 0.05


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K")
show("thermal energy kT", kT / qe * 1e3, "meV")
show("light mass", m_light, "m_e")
show("heavy mass", m_heavy, "m_e")
show("deformation potential", deform_eV, "eV")
show("elastic constant", elastic / 1e9, "GPa")
show("light-valley lifetime at E=kT", 1e15 / (W * g_th), "fs")
print("-- light valley alone, optimum doping")
show("eta", eta1)
show("carrier density", n1 / 1e6, "cm^-3", ".3e")
show("mobility", sig1 / (n1 * qe) * 1e4, "cm2/Vs")
show("conductivity", sig1 / 100, "S/cm")
show("Seebeck", S1 * 1e6, "uV/K")
show("power factor", pf1 * 1e4, "uW/(cm K2)")
print("-- best PF of two equal valleys / one valley")
for r, value in twin_best.items():
    show(f"r={r}", value, "", ".4f")
show("r=1, mean cosine 1/3 kept", memory_gain, "", ".4f")
print("-- light + heavy, aligned, r=1, optimum doping")
show("carrier density", n_m / 1e6, "cm^-3", ".3e")
show("mobility", sig_m / (n_m * qe) * 1e4, "cm2/Vs")
show("conductivity", sig_m / 100, "S/cm")
show("Seebeck", S_m * 1e6, "uV/K")
show("power factor", pf_m * 1e4, "uW/(cm K2)")
show("PF ratio to light alone, r=1", pf_m / pf1, "", ".4f")
show("PF ratio to light alone, r=0", mixed_free, "", ".4f")
show("break-even r", r_even, "", ".4f")
show("best added mass ratio, r=1", peak.x, "", ".3f")
show("gain at that mass ratio", peak_gain, "", ".4f")
print("-- fixed density, r=1, PF ratio to light alone")
show("equal valleys, n = n_opt/3", fixed[1 / 3], "", ".3f")
show("equal valleys, n = 3 n_opt", fixed[3.0], "", ".3f")
show("light+heavy at its own optimum n", fixed_heavy, "", ".3f")
print("-- best PF / light alone, r=1: offset/kT, equal, heavy")
for d, e_val, h_val in zip(offsets, scan_equal, scan_heavy):
    print(f"{d:.0f}  {e_val:.3f}  {h_val:.3f}")
show("heavy edge at 40 kT: PF ratio", pf_deep / pf1, "", ".3f")
show("heavy edge at 40 kT: Seebeck", S_deep * 1e6, "uV/K")
print("-- neglected effects: PF ratio at r=1 (equal; heavy)")
print(f"impurities, eps={eps_rel:.0f}: {imp_twin:.3f}; {imp_mixed:.3f}")
show("impurities: PF of light alone", imp_ref * 1e4, "uW/(cm K2)")
print(f"{inter_phonon_eV*1e3:.0f} meV phonon: {ph_twin:.3f}; {ph_mixed:.3f}")
print(f"nonparabolic light, gap {gap_eV} eV: heavy {kane_mixed:.3f}")
print(f"mass anisotropy {K:.0f}: heavy {aniso_mixed:.3f}")
show("minority carriers: PF change", bipolar_change * 100, "%", ".2g")
show("acoustic phonon energy / kT", ac_energy / kT, "", ".3f")
show("equipartition error", equipartition_error * 100, "%", ".2g")
print("done: every assertion held")
```

Output:

```
temperature: 600 K
thermal energy kT: 51.7 meV
light mass: 0.2 m_e
heavy mass: 0.8 m_e
deformation potential: 15 eV
elastic constant: 100 GPa
light-valley lifetime at E=kT: 81.13 fs
-- light valley alone, optimum doping
eta: 0.6681
carrier density: 7.994e+18 cm^-3
mobility: 461.2 cm2/Vs
conductivity: 590.7 S/cm
Seebeck: -166.9 uV/K
power factor: 16.46 uW/(cm K2)
-- best PF of two equal valleys / one valley
r=0.0: 2.0000
r=0.5: 1.3333
r=1.0: 1.0000
r=2.0: 0.6667
r=1, mean cosine 1/3 kept: 1.2000
-- light + heavy, aligned, r=1, optimum doping
carrier density: 7.195e+19 cm^-3
mobility: 17.08 cm2/Vs
conductivity: 196.9 S/cm
Seebeck: -166.9 uV/K
power factor: 5.487 uW/(cm K2)
PF ratio to light alone, r=1: 0.3333
PF ratio to light alone, r=0: 1.2500
break-even r: 0.0414
best added mass ratio, r=1: 0.250
gain at that mass ratio: 1.3333
-- fixed density, r=1, PF ratio to light alone
equal valleys, n = n_opt/3: 0.774
equal valleys, n = 3 n_opt: 1.206
light+heavy at its own optimum n: 0.755
-- best PF / light alone, r=1: offset/kT, equal, heavy
0  1.000  0.333
1  0.877  0.241
2  0.784  0.343
4  0.882  0.676
6  0.964  0.892
heavy edge at 40 kT: PF ratio: 2.389
heavy edge at 40 kT: Seebeck: 54.65 uV/K
-- neglected effects: PF ratio at r=1 (equal; heavy)
impurities, eps=20: 0.995; 0.332
impurities: PF of light alone: 16.56 uW/(cm K2)
20 meV phonon: 0.996; 0.332
nonparabolic light, gap 0.6 eV: heavy 0.621
mass anisotropy 4: heavy 0.376
minority carriers: PF change: -0.0068 %
acoustic phonon energy / kT: 0.106
equipartition error: 0.094 %
done: every assertion held
```
